# Why donors cannot add holes to GaN at fixed acceptors and levels

**Question.** Magnesium-doped GaN has many acceptors but few holes, because most of the acceptors are neutral at room temperature. Adding donors raises the number of ionized acceptors. Why does this not raise the number of holes, and what would codoping have to change before it could?

**Answer.**

## Where the electrons go

An acceptor becomes ionized when it takes up an electron. If the electron comes from the valence band, a hole is left behind. If it comes from a donor, the acceptor is ionized just the same, but no hole appears. Counting ionized acceptors is therefore not counting holes.

The added donors do more than fill acceptors that would otherwise stay neutral. Their electrons raise the Fermi level, and a higher Fermi level means fewer empty states in the valence band. Some of the donor electrons thus remove holes that were already there.

To see how general this is, consider a homogeneous crystal in electronic equilibrium at a given temperature, with its atoms frozen in place. The bands are rigid, and each centre has levels that do not depend on the other centres. I use atomic units in the algebra, so the elementary charge is 1, and write \(\theta=k_BT\). The Fermi level \(\mu\) is measured upward from the valence-band edge. The hole and electron densities are \(p\) and \(n\).

Let centre type \(j\) have density \(N_j\) and possible charges \(q\), with energies \(E_q\) and degeneracies \(g_q\). A centre of charge \(q\) has given \(q\) electrons to a reservoir at energy \(\mu\), so its statistical weight is
\[
w_q=g_q\,e^{-(E_q+q\mu)/\theta}.
\]
With \(Z=\sum_q w_q\), the mean charge is \(\bar q=\sum_q q\,w_q/Z\). Since \(dw_q/d\mu=-q\,w_q/\theta\), the quotient rule gives
\[
\frac{d\bar q}{d\mu}
=-\frac1\theta\left[\frac{\sum_q q^2w_q}{Z}-\left(\frac{\sum_q q\,w_q}{Z}\right)^2\right]
=-\frac{\overline{q^2}-\bar q^{\,2}}{\theta}\le0 .
\]
The bracket is a variance, so it cannot be negative. Raising the Fermi level never makes a centre more positive, however many charge states it has.

Charge neutrality fixes \(\mu\):
\[
F(\mu)=p(\mu)-n(\mu)+\sum_jN_j\bar q_j(\mu)=0 .
\]
Here \(p\) falls with \(\mu\), \(n\) rises, and no \(\bar q_j\) rises. Thus \(F\) is strictly decreasing and has one root, \(\mu_0\).

Now add a density \(\Delta N_D\) of donors and change nothing else. By a donor I mean a centre whose charge is never negative, so its mean charge satisfies \(\bar q_D\ge0\). At the old Fermi level,
\[
F_{\rm new}(\mu_0)=F(\mu_0)+\Delta N_D\,\bar q_D(\mu_0)
=\Delta N_D\,\bar q_D(\mu_0)\ge0 .
\]
Because \(F_{\rm new}\) also decreases with \(\mu\), its root lies at or above \(\mu_0\), and the new hole density is at or below the old one. It is strictly lower if the donor has any positive mean charge at \(\mu_0\). The argument holds for a finite addition and for degenerate bands.

In a numerical test, 150 random hosts, each with three kinds of multicharge centre, received a random donor. The hole density rose in none of them and fell by more than 1% in 106. Adding a centre with charges 0, −1 and −2 instead raised it by more than 1% in 99. The sign of the added charge is what matters. An impurity called a donor that turns negative at the operating Fermi level lies outside the definition.

## How many holes are lost

For the p-type case, let \(D\) be the density of positive donor charge, \(N_A\) the acceptor density and \(f\) the ionized fraction of acceptors. Electrons in the conduction band are negligible, and the donors are fully ionized. Neutrality becomes
\[
p+D=N_Af .
\]

For a parabolic band of hole mass \(m\), including spin, the density of states at hole energy \(\varepsilon\) is \(\sqrt2\,m^{3/2}\sqrt\varepsilon/\pi^2\). If the holes are nondegenerate, their occupation is \(e^{-(\varepsilon+\mu)/\theta}\). Using \(\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/\theta}d\varepsilon=\tfrac12\sqrt\pi\,\theta^{3/2}\),
\[
p=N_Ve^{-\mu/\theta},\qquad
N_V=2\left(\frac{m\theta}{2\pi}\right)^{3/2}.
\]
An acceptor has a neutral state of degeneracy \(g\) and a negative state of degeneracy 1 at energy \(E_A\). The ratio of their weights is
\[
\frac{f}{1-f}=\frac1g\,e^{(\mu-E_A)/\theta}.
\]
Multiplying by \(p\) removes the Fermi level:
\[
\frac{p\,f}{1-f}=K,\qquad K=\frac{N_V}{g}\,e^{-E_A/\theta}.
\]
Neutrality gives \(N_Af=p+D\) and \(N_A(1-f)=N_A-D-p\), hence
\[
\frac{p(p+D)}{N_A-D-p}=K .
\]
The left side rises with \(p\) and with \(D\), and falls with \(N_A\). If \(D\) goes up, \(p\) can stay the same or rise only if \(N_A\) or \(K\) goes up too. A change of \(K\) at fixed temperature means a change of ionization energy, acceptor degeneracy or valence-band density of states. A change of solubility acts through \(N_A\), and a change of native donor defects acts through \(D\).

Clearing the fraction gives \(p^2+(D+K)p-K(N_A-D)=0\), whose positive root is
\[
p=\frac{-(D+K)+\sqrt{(D+K)^2+4K(N_A-D)}}2 .
\]
Without donors, and for \(K\ll N_A\), this becomes \(p\simeq\sqrt{KN_A}\). When \(D\) greatly exceeds both \(p\) and \(K\), it becomes \(p\simeq K(N_A-D)/D\). Compensation then costs far more than the subtraction \(N_A-D\) suggests, because \(D\) also stands in the denominator.

The response to a small addition shows where each donor electron goes. From the expressions above, \(dp=-p\,d\mu/\theta\) and \(df=f(1-f)\,d\mu/\theta\). Differentiating neutrality at fixed \(N_A\),
\[
-p\,\frac{d\mu}{\theta}+dD=N_Af(1-f)\frac{d\mu}{\theta}.
\]
Solving for \(d\mu/\theta\) and inserting it in \(dp\),
\[
\frac{dp}{dD}=-\frac{p}{p+N_Af(1-f)},\qquad
\frac{d(N_Af)}{dD}=\frac{N_Af(1-f)}{p+N_Af(1-f)} .
\]
The first share of the electrons fills holes; the second ionizes acceptors. Since \(1-f=pf/K\), the first result can also be written
\[
\frac{dp}{dD}=-\frac1{1+N_Af^2/K}.
\]
For acceptors shallow and dilute enough that \(K\gg N_A\), each donor removes nearly one hole. Since \(K\) cannot exceed \(N_V/g\), this limit needs \(N_A\ll N_V/g\) and is out of reach at the magnesium densities used below. A large \(f\) alone is not enough: if compensation has ionized the acceptors while \(K\ll N_A\), most of the added electrons still go to the few remaining neutral acceptors, because the holes are even fewer.

## Numbers for magnesium-doped GaN

Take rough typical values at 300 K: \(N_A=2\times10^{19}\) cm⁻³, \(E_A=0.20\) eV, \(m=1.5\), \(g=4\) and a background \(D=10^{18}\) cm⁻³. Then \(\theta=0.02585\) eV and \(N_V=4.61\times10^{19}\) cm⁻³, so
\[
K=\frac{4.61\times10^{19}}4\,e^{-0.20/0.02585}
=5.03\times10^{15}\ {\rm cm^{-3}} .
\]
In the quadratic, \(D+K=1.005\times10^{18}\) cm⁻³ and the square root is \(1.180\times10^{18}\) cm⁻³. Half their difference is \(p=8.75\times10^{16}\) cm⁻³. The ionized fraction is \(f=0.0544\).

Now add \(2\times10^{18}\) cm⁻³ donors, keeping acceptors, levels and background fixed. Ionized acceptors increase from \(1.09\times10^{18}\) to \(3.03\times10^{18}\) cm⁻³, while holes decrease to \(2.82\times10^{16}\) cm⁻³, which is 0.32 of their former density. The initial slope is \(dp/dD=-0.078\): of the first hundred donor electrons, about 92 ionize acceptors and 8 fill holes. Eight in a hundred is a severe loss because there were few holes to begin with.

## The price of breaking even

*More acceptors.* Suppose each donor helps to dissolve additional acceptors, with unchanged levels. To keep the old \(p\), the Fermi level and hence \(f\) must also keep their old values. Subtracting the two neutrality conditions gives \(f\,\Delta N_A=\Delta D\), or
\[
\frac{\Delta N_A}{\Delta D}=\frac1f=1+\frac pK .
\]
The last form follows from \(pf/(1-f)=K\). Here each free donor must bring 18.4 acceptors, for a total of \(5.68\times10^{19}\) cm⁻³. Two acceptors per donor look like a net gain in acceptors, yet they give only \(3.48\times10^{16}\) cm⁻³ holes. The donor's electron is delivered in full, whereas a new acceptor takes up only 0.054 electron on average at the old Fermi level.

*A lower ionization energy.* If \(N_A\) is fixed and all acceptor levels become shallower, the ionized fraction at the old Fermi level must rise to \(f'=f+\Delta D/N_A=0.154\). Taking the ratio of the occupation formulas for the new and old levels, with \(g\) unchanged,
\[
E_A-E_A'=\theta\ln\left[\frac{f'/(1-f')}{f/(1-f)}\right]=0.030\ {\rm eV}.
\]
A larger lowering gives a benefit.

*Bound complexes.* Suppose instead that each added donor binds two acceptors, and that the complex acts as a single acceptor with charges 0 and −1. The donor electron is held permanently inside the complex. For complex density \(N_c\) and ionized fraction \(f_c\), keeping the old \(p\) requires
\[
(N_A-2N_c)f+N_cf_c=N_Af .
\]
Therefore \(f_c=2f\): one complex must do the work of the two acceptors it consumed. With equal degeneracies, the complex must be shallower than an isolated acceptor by
\[
\theta\ln\left[\frac{2f/(1-2f)}{f/(1-f)}\right]
=\theta\ln\frac{2(1-f)}{1-2f}=0.019\ {\rm eV}.
\]
This is possible only for \(f<1/2\), since \(f_c\) cannot reach 1. If the complexes are shallower by a further 0.05 eV, \(p\) becomes \(1.54\times10^{17}\) cm⁻³. That gain does not contradict the theorem, because binding has replaced the original levels. The calculation assumes that every added donor forms such a complex; it does not show that a particular donor does so in GaN.

If each donor instead binds one acceptor into an inert neutral pair, there is no free donor charge, but one acceptor is lost. The result is \(7.89\times10^{16}\) cm⁻³: better than free donors, but still below the start.

## Can the donors help during growth?

So far the atoms were frozen. During growth, a donor can alter how many acceptors and native defects enter the crystal. Assume a dilute solution without binding, and fixed reservoirs for the acceptor and the native defects. The density \(N_A^0\) of neutral acceptors is then independent of the Fermi level, while the ionized density grows as \(e^{\mu/\theta_g}\), where \(\theta_g\) is the thermal energy at growth. A native donor of charge \(z\) decreases as \(e^{-z\mu/\theta_g}\). A donor added during growth raises \(\mu\), so acceptors increase and native donors decrease. Both changes look favourable.

Let \(D\) now include native and added donors. With subscript \(g\) for growth, neutrality says \(p_g+D=N_A^-+n_g\). Adding \(N_A^0\) and rearranging,
\[
N_A-D=N_A^0+p_g-n_g .
\]
The right side falls when \(\mu\) rises. At the same time \(D=N_A^-+n_g-p_g\) rises. If these atoms and their donor charges survive cooling, the mass-action equation has a larger \(D\) and a smaller \(N_A-D\); both lower \(p\). In this model, a donor that stays in the crystal as a free donor cannot repay its cost through the growth Fermi level, even with the help of native defects. The condition on the charges matters. A native donor that is partly \(+1\) at growth but \(+3\) after cooling, as the nitrogen vacancy in GaN may be, saves more charge at 300 K than it counted for during growth. With a \(3+/+\) level assumed at 0.47 eV, growth at 1300 K and \(N_A=2\times10^{19}\) cm⁻³, a retained \(10^{18}\) cm⁻³ of donors still lowers \(p\) to 0.55 of its value for a background of \(10^{18}\) cm⁻³. It raises \(p\) by about 6% in an almost fully compensated crystal with a background of \(1.9\times10^{19}\) cm⁻³.

A donor that leaves after growth is different. The crystal then keeps more acceptors and fewer native donors, and \(p\) rises. Hydrogen can play this part in GaN: it is present during growth and can be driven out by annealing. It also binds to magnesium, which this model leaves out.

For an example at 1300 K, let the whole background be a native triple donor, with the starting densities as before. An added \(2\times10^{18}\) cm⁻³ of retained donors raises \(N_A\) to \(2.10\times10^{19}\) cm⁻³ and lowers the native donor charge to \(7.9\times10^{17}\) cm⁻³. The total donor charge is still 2.8 times its old value, and at 300 K \(p=3.23\times10^{16}\) cm⁻³, a loss.

With \(2\times10^{19}\) cm⁻³ of a removable donor, the growth Fermi level rises from 0.404 to 0.487 eV. The acceptors reach \(3.33\times10^{19}\) cm⁻³, and the native donor charge falls to \(1.09\times10^{17}\) cm⁻³. After complete removal, \(p=3.55\times10^{17}\) cm⁻³, about four times the starting value. If the donor stays free in the crystal, \(p\) is only \(3.3\times10^{15}\) cm⁻³.

Each change can also be applied alone, although the two gains do not simply add. The acceptor increase alone, with the background held at its old value, gives \(1.42\times10^{17}\) cm⁻³. The native-donor decrease alone, with \(N_A\) held fixed, gives \(2.64\times10^{17}\) cm⁻³. In this example the change in defect population matters more. Its size rests on the assumed charge of three, which makes the native density respond as the cube of the Fermi factor. For a singly charged native donor the two separate results are nearly equal, \(1.43\times10^{17}\) and \(1.55\times10^{17}\) cm⁻³, and together they give \(2.34\times10^{17}\) cm⁻³. For a triple donor with a \(3+/+\) level at 0.47 eV the combined result is \(3.2\times10^{17}\) cm⁻³.

## How far the numbers can be trusted

The densities and the ionization energy lie in the usual regime of magnesium-doped GaN, and the mass is a round model choice. The hole density is sensitive to all of them. The table gives \(p\) before and after adding \(2\times10^{18}\) cm⁻³ donors, with the acceptor density fixed and the same levels in both columns.

| Case | Before (cm⁻³) | After (cm⁻³) |
|---|---|---|
| 300 K, \(m=1.5\) | \(8.7\times10^{16}\) | \(2.8\times10^{16}\) |
| 300 K, \(m=1.0\) | \(4.9\times10^{16}\) | \(1.5\times10^{16}\) |
| 300 K, \(m=2.0\) | \(1.3\times10^{17}\) | \(4.3\times10^{16}\) |
| 400 K, \(m=1.5\) | \(6.1\times10^{17}\) | \(2.7\times10^{17}\) |
| 0.03 eV rms level spread | \(1.4\times10^{17}\) | \(4.2\times10^{16}\) |

The mass range shows the sensitivity within a single parabolic band. It does not bound the effect of the real valence bands of GaN, which lie close together and are not parabolic; their combined density of states can correspond to a mass above 2. Two common six-band parameter sets give about 2.2 and 2.8 at 300 K. The starting density is then \(1.5\) to \(2.0\times10^{17}\) cm⁻³, while the addition still cuts it to about a third. Hole degeneracy is minor: the Boltzmann formula differs from the Fermi–Dirac result by 0.06% before the addition. The estimated acceptor orbital radius, \(1/\sqrt{2mE_A}\) or 0.36 nm, is about a tenth of the mean spacing \(N_A^{-1/3}\), so direct overlap is small at that spacing. Randomly placed acceptors also form closer pairs with larger overlap; these pairs and hopping between acceptors are left out.

The assumption most exposed in a real crystal is that the levels stay fixed. More ionized acceptors produce stronger Coulomb fields, which can make a hole easier to free. One estimate uses the attraction of a hole to the nearest of randomly placed ions of density \(N\). The nearest-neighbour distribution is \(4\pi r^2N e^{-4\pi Nr^3/3}\). Averaging \(1/r\) with the substitution \(t=4\pi Nr^3/3\) gives an energy
\[
\frac1{\epsilon}\left(\frac{4\pi N}3\right)^{1/3}\int_0^\infty t^{-1/3}e^{-t}dt
=\frac{\Gamma(2/3)}\epsilon\left(\frac{4\pi N}3\right)^{1/3}.
\]
With \(\epsilon=9\), the increase in ionized acceptors from the added donors gives an extra lowering of 0.015 eV and \(p=4.9\times10^{16}\) cm⁻³ after the addition. A Debye estimate takes the energy as \(1/(\epsilon L)\), with the screening length given by \(L^{-2}=4\pi[p+N_Af(1-f)]/(\epsilon\theta)\). Its increase gives 0.025 eV and \(7.2\times10^{16}\) cm⁻³. Both remain below the starting density, but the second comes close to the break-even lowering of 0.030 eV. That margin belongs to these densities only. At \(N_A=5\times10^{19}\) cm⁻³ with the same background and addition, the Debye estimate, iterated to self-consistency, gives 0.028 eV against a break-even lowering of 0.026 eV.

Neither estimate is a bound. The Debye sphere, of radius 3.4 nm before the addition, contains only 0.18 ionized acceptor on average, so treating the charges as a smooth screening medium is not justified. These estimates therefore do not settle how much of the loss is recovered. If the true lowering exceeded 0.030 eV, holes would increase, and the cause would be a changed ionization energy.

Two further conditions matter in devices. In a depletion region or near a polarization charge, local neutrality fails, and the hole density follows from the electrostatics of the whole structure. And \(p\) is not conductivity, which also depends on mobility. In the main example the density of charged centres, donors and acceptors together, rises from about \(2.1\times10^{18}\) to \(6.0\times10^{18}\) cm⁻³, so a claim about conductivity needs a separate scattering calculation.

In homogeneous material at equilibrium and at the same temperature, a gain in free holes after codoping is therefore evidence that something besides the donor density has changed. A Hall measurement alone does not prove such a gain, because hopping between acceptors can carry part of the current and make the apparent density differ from that of the free holes. Measuring the acceptor density, the ionization energy and the compensating charge before and after can show which change paid for the added donors. The parameters used here are set at the top of the program.

## Table of computed values

```
Acceptor density: 2.000e+19 cm^-3
Acceptor ionization energy: 0.200 eV
Thermal energy at 300 K: 0.02585 eV
Valence effective density of states: 4.610e+19 cm^-3
Mass-action constant K: 5.033e+15 cm^-3
Random trials 150: donor lowers p by >1% in 106, acceptor control raises p by >1% in 99
Donors cm^-3 | holes cm^-3 | ionized acceptors cm^-3 | mu eV
0.00e+00 | 3.144e+17 | 3.144e+17 | 0.1289
1.00e+18 | 8.747e+16 | 1.087e+18 | 0.1620
3.00e+18 | 2.820e+16 | 3.028e+18 | 0.1913
1.00e+19 | 5.027e+15 | 1.001e+19 | 0.2359
Ionized fraction before addition: 0.0544
Ionized fraction after addition: 0.1514
Holes after / before addition: 0.322
Slope dp/dD before addition: -0.0783
Break-even acceptors per added donor: 18.39
Break-even total acceptor density: 5.678e+19 cm^-3
Holes with two new acceptors per free donor: 3.476e+16 cm^-3
Break-even lowering of all acceptor levels: 0.0299 eV
Holes if added donors form inert pairs: 7.888e+16 cm^-3
Break-even lowering of complex level: 0.0195 eV
Holes if complex is 0.05 eV shallower still: 1.539e+17 cm^-3
Growth temperature: 1300 K
Growth mu without added donor: 0.4043 eV
Acceptors grown with 2e18 cm^-3 donor: 2.097e+19 cm^-3
Native donor charge in that case: 7.936e+17 cm^-3
Holes at 300 K, that donor retained: 3.231e+16 cm^-3
Removable donor during growth: 2.000e+19 cm^-3
Growth mu with removable donor: 0.4872 eV
Acceptors grown with removable donor: 3.331e+19 cm^-3
Native donor charge left: 1.088e+17 cm^-3
Holes at 300 K, removable donor retained: 3.301e+15 cm^-3
Holes at 300 K, donor removed: 3.552e+17 cm^-3
Same, only acceptor increase counted: 1.416e+17 cm^-3
Same, only native-donor decrease counted: 2.643e+17 cm^-3
Boltzmann error in p before addition: 0.062 %
Holes before, after at 400 K: 6.103e+17, 2.735e+17 cm^-3
Holes before, after at hole mass 1.0: 4.943e+16, 1.543e+16 cm^-3
Holes before, after at hole mass 2.0: 1.294e+17, 4.316e+16 cm^-3
Holes before, after with 0.03 eV rms level spread: 1.439e+17, 4.208e+16 cm^-3
Extra nearest-ion lowering: 0.0146 eV, holes after addition: 4.922e+16 cm^-3
Extra Debye lowering: 0.0248 eV, holes after addition: 7.229e+16 cm^-3
Debye length before addition: 3.39 nm
Ionized acceptors in that Debye sphere: 0.178
Acceptor orbital radius: 0.356 nm
Radius times cube root of acceptor density: 0.097
Electron density before addition: 9.0e-37 cm^-3
```
